**Hydrogen sticking on a vibrating silicon surface: the linear law and its limits**

The program examines $\ln(S/A)=-E_0/(kT_g)+DT_s/(kT_g^2)$, where $S$ is the sticking probability, $A$ a constant steric factor, and $T_g$ and $T_s$ the gas and surface temperatures. The barrier is $E_0-gq$ for a surface displacement $q$ of stiffness $K$, and $D=g^2/(2K)$. It asserts that the law agrees with a direct average over gas speeds and displacements for gas at 500 K and silicon from 500 to 800 K, and that the form with barriers cut off at zero also holds for gas at 300 K. Trajectories of molecule and surface are asserted to give the relaxed-saddle result at equal temperatures, to recover the law for a light molecule, and to lose most of the surface-temperature dependence for a heavy one. Further assertions cover the selected displacement, the gas activation energy, the cold-gas Arrhenius limit, the average of $e^{gq/(kT_g)}$ over a quantum oscillator, the tunnelling transmission and a curved barrier. The output shows sticking doubling per 100 K of surface heating for gas at 500 K. For gas at 300 K the straight line fails near 800 K, where the direct average, taken over a frozen surface, is 0.56 of the law. Among the neglected effects sized for gas at 500 K, a barrier curvature of one tenth of $K$ is the largest: at that gas temperature it roughly halves the sticking on a surface at 700 K.

## Check in Python

```python
# Result under test: for a barrier E0 - g*q and a classical harmonic surface
# displacement q of stiffness K, activated sticking obeys
#     ln(S/A) = -E0/(k*Tg) + D*Ts/(k*Tg**2),   D = g**2/(2*K),
# Tg = gas temperature, Ts = surface temperature, A = constant steric factor.
# It needs a nearly frozen surface and relevant barriers that stay positive.
# Units inside the program: eV, nm, fs, K; masses in eV fs^2/nm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.special import ndtr

k_B = const.k / const.e
hbar = const.hbar / const.e * 1e15
dalton = const.atomic_mass * 1e12 / const.e

E0 = 0.8                    # barrier at the undisplaced surface, eV
g = 9.0                     # fall of the barrier per displacement, eV/nm
phonon = 0.020              # surface vibrational quantum, eV
length = 0.05               # barrier shape is sech^2(x/length), nm
mass_si = 28.085 * dalton
mass_h2 = 2.016 * dalton
omega = phonon / hbar
K = mass_si * omega**2
D = g**2 / (2 * K)


def law(T_s, T_g):
    return -E0 / (k_B * T_g) + D * T_s / (k_B * T_g**2)


def law_with_cutoff(T_s, T_g):
    """ln(S/A) when barriers below zero count as zero."""
    w = np.sqrt(2 * D * k_B * T_s)
    return np.log(np.exp(law(T_s, T_g)) * ndtr((E0 - 2 * D * T_s / T_g) / w)
                  + ndtr(-E0 / w))


def direct_average(T_s, T_g, curvature=0.0):
    """ln(S/A) and mean q of sticking events, from speeds and displacements."""
    s = np.sqrt(k_B * T_s / K)
    z = np.linspace(-8, 15, 4001)
    q = s * z
    barrier = np.maximum(E0 - g * q + 0.5 * curvature * q**2, 0)
    u_min = np.sqrt(barrier / (k_B * T_g))      # speed / sqrt(2 k Tg / m)
    node, weight = np.polynomial.legendre.leggauss(48)
    u = u_min[:, None] + 3 * (node + 1)
    passed = (2 * u * np.exp(-u**2)) @ (3 * weight)
    density = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi) * (z[1] - z[0])
    S = np.sum(density * passed)
    return np.log(S), np.sum(density * passed * q) / S


def moving_surface(T_s, T_g, mass):
    """ln(S/A) with full classical motion of molecule and surface.
    Time-reversed trajectories run from the barrier top out to the gas;
    conserved phase-space flux turns their end energies into weights."""
    kts, ktg = k_B * T_s, k_B * T_g
    s, d = np.sqrt(kts / K), g / K
    q_axis = np.linspace(min(d, d * T_s / T_g) - 5.5 * s,
                         max(d, d * T_s / T_g) + 5.5 * s, 40)
    y_axis = np.linspace(-7 * s, 7 * s, 36)     # surface velocity / omega
    e_node, e_weight = np.polynomial.laguerre.laggauss(12)
    q, y, e = [v.ravel() for v in
               np.meshgrid(q_axis, y_axis, e_node * ktg, indexing="ij")]
    w_e = np.tile(e_weight, len(q_axis) * len(y_axis))
    top_energy = E0 - g * q + 0.5 * K * (q**2 + y**2)   # without e
    total = top_energy + e
    x, vx, vq = np.zeros_like(q), -np.sqrt(2 * e / mass), omega * y
    dt = 0.05 * length / np.sqrt(2 * E0 / mass)
    returned = np.zeros(len(q), dtype=bool)

    def accelerations(x, q):
        t = np.tanh(x / length)
        f = 1 - t * t
        return (E0 - g * q) * 2 * f * t / (length * mass), (g * f - K * q) / mass_si

    ax, aq = accelerations(x, q)
    for step in range(1400):
        vx += 0.5 * dt * ax
        vq += 0.5 * dt * aq
        x += dt * vx
        q = q + dt * vq
        ax, aq = accelerations(x, q)
        vx += 0.5 * dt * ax
        vq += 0.5 * dt * aq
        returned |= x > 0
        if step % 20 == 0 and np.all(returned | (x < -6 * length)):
            break
    from_gas = (~returned) & (x < -6 * length)
    surface_energy = 0.5 * mass_si * vq**2 + 0.5 * K * q**2
    gas_energy = total - surface_energy
    exponent = -gas_energy / ktg - surface_energy / kts + e / ktg
    cell = (q_axis[1] - q_axis[0]) * (y_axis[1] - y_axis[0])
    S = np.sum(w_e[from_gas] * np.exp(exponent[from_gas])) * cell
    return np.log(S / (2 * np.pi * s**2))


def transmission(E, V):
    """Quantum transmission of H2 through V*sech^2(x/length)."""
    ka = np.sqrt(2 * mass_h2 * E) * length / hbar
    U = 2 * mass_h2 * V * length**2 / hbar**2
    c2 = (np.cosh(0.5 * np.pi * np.sqrt(4 * U - 1 + 0j))**2).real
    s2 = np.sinh(np.pi * ka)**2
    return s2 / (s2 + c2)


def tunnelling_average(T_s, T_g):
    s = np.sqrt(k_B * T_s / K)
    z = np.linspace(-6, 11, 341)
    dE = 0.0008
    E = (np.arange(2000) + 0.5) * dE
    T = transmission(E[None, :], (E0 - g * s * z)[:, None])
    passed = T @ np.exp(-E / (k_B * T_g)) * dE / (k_B * T_g)
    density = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi) * (z[1] - z[0])
    return np.log(np.sum(density * passed))


def quantum_thermal_energy(T_s):
    """Replaces k*Ts in the variance of a quantum oscillator."""
    return 0.5 * phonon / np.tanh(phonon / (2 * k_B * T_s))


Tg, Ts = 500.0, 700.0
ktg = k_B * Tg
slope = D / (k_B * Tg**2)

# The law and its cutoff form against the direct average
for T in (500.0, 600.0, 700.0, 800.0):
    assert abs(direct_average(T, Tg)[0] - law(T, Tg)) < 0.03
for T, gas in ((700.0, 500.0), (600.0, 300.0), (800.0, 300.0), (1000.0, 300.0)):
    assert abs(direct_average(T, gas)[0] - law_with_cutoff(T, gas)) < 1e-3

# Which sites and barriers the sticking molecules select
q_star = g * Ts / (K * Tg)
q_direct = direct_average(Ts, Tg)[1]
assert abs(q_direct / q_star - 1) < 0.01
gas_activation = E0 - 2 * D * Ts / Tg
gas_activation_direct = -((direct_average(Ts, Tg + 2)[0] - direct_average(Ts, Tg - 2)[0])
                          / (1 / (k_B * (Tg + 2)) - 1 / (k_B * (Tg - 2))))
assert abs(gas_activation_direct - gas_activation) < 0.005

# Cold gas, frozen surface: Arrhenius law in Ts; the slack covers the
# prefactor, which adds less than k*Ts
arrhenius_limit = E0**2 / (4 * D)
cold_activation = -((direct_average(705, 50)[0] - direct_average(695, 50)[0])
                    / (1 / (k_B * 705) - 1 / (k_B * 695)))
assert abs(cold_activation - arrhenius_limit) < 0.08

# Surface motion: no effect at equal temperatures, frozen and following limits
moving_equal = moving_surface(Tg, Tg, mass_h2)
assert abs(moving_equal + (E0 - D) / ktg) < 0.01
moving_hot = moving_surface(Ts, Tg, mass_h2)
light_hot = moving_surface(Ts, Tg, mass_h2 / 100)
heavy_hot = moving_surface(Ts, Tg, mass_h2 * 100)
assert abs(light_hot - law_with_cutoff(Ts, Tg)) < 0.02
gain = slope * (Ts - Tg)
share_h2 = (moving_hot - moving_equal) / gain
share_light = (light_hot - law(Tg, Tg)) / gain
share_heavy = (heavy_hot - law(Tg, Tg)) / gain
assert share_heavy < 0.3 and share_heavy < share_h2 < share_light

# Quantum average of exp(g*q/(k*Tg)) by explicit sum over oscillator states.
# It is not the full quantum effect on S: q and the vibrational energy do not
# commute, and at equal temperatures quantising the vibration leaves the
# relaxed-saddle factor unchanged.
n_states = 160
zero_point = np.sqrt(hbar / (2 * mass_si * omega))
off = zero_point * np.sqrt(np.arange(1, n_states))
q_values, vectors = np.linalg.eigh(np.diag(off, 1) + np.diag(off, -1))
diagonal = vectors**2 @ np.exp(g * q_values / ktg)
population = np.exp(-np.arange(n_states) * phonon / (k_B * Ts))
state_sum = np.log(population @ diagonal / population.sum())
assert abs(state_sum - D * quantum_thermal_energy(Ts) / ktg**2) < 1e-6

# Transmission formula against the Schrodinger equation, x in units of length
V_test, E_test = 0.4, 0.3
U_test = 2 * mass_h2 * V_test * length**2 / hbar**2
ka_test = np.sqrt(2 * mass_h2 * E_test) * length / hbar
wave = solve_ivp(lambda x, p: [p[1], (U_test / np.cosh(x)**2 - ka_test**2) * p[0]],
                 (9, -9), [1 + 0j, 1j * ka_test], method="DOP853",
                 rtol=1e-9, atol=1e-9).y[:, -1]
incoming = (wave[0] + wave[1] / (1j * ka_test)) / 2
T_numeric = 1 / abs(incoming)**2
assert abs(T_numeric / transmission(E_test, V_test) - 1) < 1e-3

# Curved barrier, curvature one tenth of K
curvature = 0.1 * K
curved = {}
for T in (Tg, Ts):
    r = curvature * T / (K * Tg)
    formula = -E0 / ktg + D * T / (k_B * Tg**2) / (1 + r) - 0.5 * np.log(1 + r)
    curved[T] = direct_average(T, Tg, curvature)[0]
    assert abs(curved[T] - formula) < 0.01

print(f"barrier E0 = {E0:.2f} eV, coupling g = {g:.1f} eV/nm")
print(f"surface quantum = {1e3*phonon:.0f} meV, barrier length = {length:.3f} nm")
print(f"stiffness K = {K:.1f} eV/nm^2")
print(f"relaxation energy D = {D:.4f} eV, relaxed saddle E0-D = {E0-D:.4f} eV")
print(f"main case: gas {Tg:.0f} K, k*Tg = {ktg:.5f} eV")
print(f"slope of ln S = {slope:.5f} per K, factor per 100 K = {np.exp(100*slope):.3f}")
for T in (500.0, 600.0, 700.0, 800.0):
    a, b = law(T, Tg), direct_average(T, Tg)[0]
    print(f"Ts {T:.0f} K: ln(S/A) law {a:.3f}, direct {b:.3f}; S/A law {np.exp(a):.3e}, direct {np.exp(b):.3e}")
print(f"at Ts = {Ts:.0f} K, gas {Tg:.0f} K:")
print(f"  rms displacement = {np.sqrt(k_B*Ts/K):.5f} nm")
print(f"  barrier spread w = {np.sqrt(2*D*k_B*Ts):.4f} eV")
print(f"  mean q of sticking: formula {q_star:.5f} nm, direct {q_direct:.5f} nm")
print(f"  gas activation energy: formula {gas_activation:.4f} eV, direct {gas_activation_direct:.4f} eV")
print(f"  apparent surface activation D*(Ts/Tg)^2 = {D*(Ts/Tg)**2:.4f} eV")
print("neglected effects, factor on S relative to the law:")
for T, moving in ((Tg, moving_equal), (Ts, moving_hot)):
    base = law(T, Tg)
    quantum = D * (quantum_thermal_energy(T) - k_B * T) / ktg**2
    print(f"  Ts {T:.0f} K: barrier cutoff {np.exp(law_with_cutoff(T, Tg)-base):.4f}")
    print(f"  Ts {T:.0f} K: quantum variance of q alone (not the full effect on S) {np.exp(quantum):.4f}")
    print(f"  Ts {T:.0f} K: tunnelling {np.exp(tunnelling_average(T, Tg)-base):.4f}")
    print(f"  Ts {T:.0f} K: moving surface {np.exp(moving-base):.4f}")
    print(f"  Ts {T:.0f} K: barrier curvature 0.1 K {np.exp(curved[T]-base):.4f}")
print(f"share of the {Tg:.0f}-{Ts:.0f} K gain in ln S kept when the surface moves:")
print(f"  H2 mass {share_h2:.3f}, mass/100 {share_light:.3f}, mass*100 {share_heavy:.3f}")
print(f"transmission at E {E_test} eV, V {V_test} eV: formula {transmission(E_test, V_test):.4e}, numeric {T_numeric:.4e}")
print(f"line fails near Ts = E0*Tg/(2D): {E0*Tg/(2*D):.0f} K (gas 500 K), {E0*300/(2*D):.0f} K (gas 300 K)")
print(f"gas 300 K: slope of ln S = {D/(k_B*300**2):.5f} per K")
for T in (500.0, 600.0, 700.0, 800.0, 1000.0):
    a, b = law(T, 300.0), direct_average(T, 300.0)[0]
    print(f"  Ts {T:.0f} K: S/A law {np.exp(a):.3e}, direct {np.exp(b):.3e}, direct/law {np.exp(b-a):.4f}")
print(f"cold-gas Arrhenius energy E0^2/(4D) = {arrhenius_limit:.3f} eV")
print(f"  direct, gas 50 K, Ts 700 K: {cold_activation:.3f} eV")
print("no test failed")
```

Running it gives:

```
barrier E0 = 0.80 eV, coupling g = 9.0 eV/nm
surface quantum = 20 meV, barrier length = 0.050 nm
stiffness K = 268.7 eV/nm^2
relaxation energy D = 0.1507 eV, relaxed saddle E0-D = 0.6493 eV
main case: gas 500 K, k*Tg = 0.04309 eV
slope of ln S = 0.00700 per K, factor per 100 K = 2.013
Ts 500 K: ln(S/A) law -15.070, direct -15.070; S/A law 2.853e-07, direct 2.853e-07
Ts 600 K: ln(S/A) law -14.370, direct -14.370; S/A law 5.743e-07, direct 5.743e-07
Ts 700 K: ln(S/A) law -13.671, direct -13.672; S/A law 1.156e-06, direct 1.155e-06
Ts 800 K: ln(S/A) law -12.971, direct -12.979; S/A law 2.327e-06, direct 2.309e-06
at Ts = 700 K, gas 500 K:
  rms displacement = 0.01498 nm
  barrier spread w = 0.1348 eV
  mean q of sticking: formula 0.04688 nm, direct 0.04682 nm
  gas activation energy: formula 0.3780 eV, direct 0.3786 eV
  apparent surface activation D*(Ts/Tg)^2 = 0.2954 eV
neglected effects, factor on S relative to the law:
  Ts 500 K: barrier cutoff 1.0000
  Ts 500 K: quantum variance of q alone (not the full effect on S) 1.0646
  Ts 500 K: tunnelling 1.2272
  Ts 500 K: moving surface 1.0000
  Ts 500 K: barrier curvature 0.1 K 0.6938
  Ts 700 K: barrier cutoff 0.9988
  Ts 700 K: quantum variance of q alone (not the full effect on S) 1.0458
  Ts 700 K: tunnelling 1.1706
  Ts 700 K: moving surface 0.9254
  Ts 700 K: barrier curvature 0.1 K 0.5133
share of the 500-700 K gain in ln S kept when the surface moves:
  H2 mass 0.945, mass/100 0.999, mass*100 0.060
transmission at E 0.3 eV, V 0.4 eV: formula 2.7808e-04, numeric 2.7808e-04
line fails near Ts = E0*Tg/(2D): 1327 K (gas 500 K), 796 K (gas 300 K)
gas 300 K: slope of ln S = 0.01943 per K
  Ts 500 K: S/A law 6.026e-10, direct 6.010e-10, direct/law 0.9973
  Ts 600 K: S/A law 4.206e-09, direct 4.040e-09, direct/law 0.9604
  Ts 700 K: S/A law 2.936e-08, direct 2.390e-08, direct/law 0.8141
  Ts 800 K: S/A law 2.050e-07, direct 1.146e-07, direct/law 0.5594
  Ts 1000 K: S/A law 9.987e-06, direct 1.364e-06, direct/law 0.1366
cold-gas Arrhenius energy E0^2/(4D) = 1.062 eV
  direct, gas 50 K, Ts 700 K: 1.075 eV
no test failed
```
